**Gallium 3d in GaN and GaAs: a tight-binding test of the frozen core**

With an anion orbital made orthogonal to the atomic 3d orbital, \(W\) is their remaining coupling and \(D\) their energy separation. When the anion level lies above 3d, unfreezing 3d raises the anion-like level by \(\sqrt{D^2/4+W^2}-D/2\) and gives it the d weight \(\tfrac12[1-|D|/\sqrt{D^2+4W^2}]\). The program computes \(W\) and \(D\) from LDA atoms and two-centre quadrature. It asserts that each Hamiltonian element comes out the same whether the gallium or the anion atomic equation is used to eliminate the kinetic energy, that the closed formulas match generalized diagonalization, and that the two-level energies appear in the nine-orbital Bloch spectrum. It also asserts the GaN–GaAs ordering, its survival when 3d is lowered by 3 eV, and the growth of p-d coupling on shortening the bond at fixed anion. With free-atom on-site levels, the band-top shift at Γ is 0.19 eV in GaN and 0.04 eV in GaAs, while the d weight in the anion s state at X is 26 and 2 percent. Exchanging the bond lengths shows that the larger p-d shift in GaN comes from its shorter bond, whereas for the s-d mixing, with these free-atom levels, either shortening the bond or replacing arsenic by nitrogen is enough to raise the d weight from 2 to 9 or 10 percent. The crystal potential can shift N 2s relative to Ga 3d and so change how the s-d mixing depends on bond length.

## Verification by program

```python
"""Why Ga 3d matters more in GaN than in GaAs: a tight-binding test.
Result under test: with anion orbital a made orthogonal to the atomic d,
coupling W and detuning D = e_a' - e_d, unfreezing d raises the band top by
sqrt(D^2/4 + W^2) - D/2 and puts the d weight
(1 - |D|/sqrt(D^2 + 4 W^2))/2 into the anion-like state.
H, S: Hamiltonian and overlap elements from LDA atoms (superposed densities).
Internal units are atomic units; printed units are eV and angstrom."""
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.special import roots_jacobi, eval_legendre
from pyscf import gto, dft

EV = constants.physical_constants['Hartree energy in eV'][0]
ANG = constants.physical_constants['Bohr radius'][0] * 1e10

# ---------- radial spectral grid (Lobatto points, rational map) ----------
N, L, RMAX = 130, 1.0, 40.0
ALPHA = 2 * L / RMAX
nodes = np.concatenate(([-1.0], np.sort(roots_jacobi(N - 1, 1, 1)[0]), [1.0]))
PN = eval_legendre(N, nodes)
weights = 2 / (N * (N + 1) * PN**2)
r_all = L * (1 + nodes) / (1 - nodes + ALPHA)
jac = L * (2 + ALPHA) / (1 - nodes + ALPHA)**2
diff = nodes[:, None] - nodes[None, :]
np.fill_diagonal(diff, 1.0)
deriv = PN[:, None] / (PN[None, :] * diff)
np.fill_diagonal(deriv, 0.0)
deriv[0, 0], deriv[-1, -1] = -N * (N + 1) / 4, N * (N + 1) / 4
norm = np.sqrt(weights * jac)[1:-1]
r = r_all[1:-1]
inner = deriv[:, 1:-1]
kinetic = 0.5 * inner.T @ ((weights / jac)[:, None] * inner)
kinetic /= norm[:, None] * norm[None, :]


def radial_states(potential, l, count):
    h = kinetic + np.diag(potential + l * (l + 1) / (2 * r**2))
    e, c = eigh(h, subset_by_index=[0, count - 1])
    return e, c / norm[:, None]


def vxc(density):
    rho = np.ascontiguousarray(np.maximum(density, 0.0).ravel())
    return np.ravel(dft.libxc.eval_xc('lda,vwn', rho)[1][0])


def solve_atom(Z, occupation):
    """Self-consistent spherical LDA atom; occupation[l] = electrons by shell."""
    charge = sum(sum(o) for o in occupation.values())
    v = -(1 + (Z - 1) * np.exp(-Z**(1 / 3) * r)) / r
    for _ in range(400):
        n = np.zeros_like(r)
        level, orbital = {}, {}
        for l, occ in occupation.items():
            e, u = radial_states(v, l, len(occ))
            n += u**2 @ np.array(occ, float)
            level[l] = e[-1]
            orbital[l] = np.concatenate(([0.0], u[:, -1], [0.0]))
        z = np.linalg.solve(2 * kinetic, norm * n / r) / norm
        y = z + charge * r / RMAX
        new = (y - Z) / r + vxc(n / (4 * np.pi * r**2))
        error = np.max(np.abs(r * (new - v)))
        if error < 1e-6:
            break
        v = v + 0.3 * (new - v)
    assert error < 1e-6, "atomic self-consistency"
    return dict(Z=Z, level=level, orbital=orbital,
                n=np.concatenate(([0.0], n, [0.0])),
                y=np.concatenate(([0.0], y, [charge])))


# Radial solver against hydrogenic levels
for l, index, shell in ((0, 0, 1), (1, 2, 4), (2, 0, 3)):
    e_num = radial_states(-31 / r, l, index + 1)[0][index]
    assert abs(e_num / (-31**2 / (2 * shell**2)) - 1) < 1e-6

gallium = solve_atom(31, {0: [2, 2, 2, 2], 1: [6, 6, 1], 2: [10]})
nitrogen = solve_atom(7, {0: [2, 2], 1: [3]})
arsenic = solve_atom(33, {0: [2, 2, 2, 2], 1: [6, 6, 3], 2: [10]})

# Radial LDA against an independent Gaussian-basis LDA for closed-shell Ga+
ga_ion = solve_atom(31, {0: [2, 2, 2, 2], 1: [6, 6], 2: [10]})
mol = gto.M(atom='Ga 0 0 0', charge=1, basis='def2-tzvp', verbose=0)
mf = dft.RKS(mol)
mf.xc = 'lda,vwn'
mf.kernel()
assert mf.converged
d_gauss = np.mean(np.sort(mf.mo_energy)[9:14])
# tolerance: incompleteness of the contracted Gaussian basis
assert abs(d_gauss - ga_ion['level'][2]) * EV < 0.2


# ---------- two-centre integrals in spheroidal coordinates ----------
def cardinal(radius):
    x = (radius * (1 + ALPHA) - L) / (radius + L)
    k = 1 / (PN[None, :] * (x[:, None] - nodes[None, :]))
    return k / k.sum(axis=1)[:, None]


def angular(l, m, c, s):
    return {(0, 0): np.sqrt(0.5) + 0 * c, (1, 0): np.sqrt(1.5) * c,
            (2, 0): np.sqrt(2.5) * (3 * c**2 - 1) / 2,
            (1, 1): np.sqrt(0.75) * s, (2, 1): np.sqrt(3.75) * s * c}[l, m]


PAIRS = {'ds': (2, 0, 0), 'dp_sigma': (2, 1, 0), 'dp_pi': (2, 1, 1),
         'pp_sigma': (1, 1, 0), 'pp_pi': (1, 1, 1)}
worst_hermiticity = 0.0


def two_centre(A, B, R):
    """H and S between A at the origin and B at distance R along +z."""
    global worst_hermiticity
    t, w = np.polynomial.legendre.leggauss(100)
    mu_max = np.arccosh(2 * 25 / R)
    mu, nu = np.meshgrid((t + 1) * mu_max / 2, (t + 1) * np.pi / 2)
    ww = np.outer(w * np.pi / 2, w * mu_max / 2).ravel()
    mu, nu = mu.ravel(), nu.ravel()
    xi, eta, sh, sn = np.cosh(mu), np.cos(nu), np.sinh(mu), np.sin(nu)
    ra, rb = R / 2 * (xi + eta), R / 2 * (xi - eta)
    ca, cb = R / 2 * (xi * eta + 1) / ra, R / 2 * (xi * eta - 1) / rb
    sa, sb = R / 2 * sh * sn / ra, R / 2 * sh * sn / rb
    volume = (R / 2)**3 * (sh**2 + sn**2) * sh * sn * ww
    ma, mb = cardinal(ra), cardinal(rb)
    rho_a = np.maximum(ma @ A['n'], 0) / (4 * np.pi * ra**2)
    rho_b = np.maximum(mb @ B['n'], 0) / (4 * np.pi * rb**2)
    v_sum = vxc(rho_a + rho_b)
    extra_b = (ma @ A['y'] - A['Z']) / ra + v_sum - vxc(rho_b)
    extra_a = (mb @ B['y'] - B['Z']) / rb + v_sum - vxc(rho_a)
    H, S = {}, {}
    for name, (la, lb, m) in PAIRS.items():
        product = (volume * (ma @ A['orbital'][la]) / ra
                   * (mb @ B['orbital'][lb]) / rb
                   * angular(la, m, ca, sa) * angular(lb, m, cb, sb))
        S[name] = product.sum()
        from_b = B['level'][lb] * S[name] + product @ extra_b
        from_a = A['level'][la] * S[name] + product @ extra_a
        worst_hermiticity = max(worst_hermiticity, abs(from_a - from_b))
        H[name] = (from_a + from_b) / 2
    return H, S


# ---------- nine-orbital Bloch matrix: five d, anion s, three anion p ----------
BONDS = np.array([[1, 1, 1], [1, -1, -1], [-1, 1, -1], [-1, -1, 1]]) / np.sqrt(3)
D_TENSORS = [np.array(q, float) for q in (
    [[0, .5, 0], [.5, 0, 0], [0, 0, 0]], [[0, 0, 0], [0, 0, .5], [0, .5, 0]],
    [[0, 0, .5], [0, 0, 0], [.5, 0, 0]], [[.5, 0, 0], [0, -.5, 0], [0, 0, 0]])]
D_TENSORS.append(np.diag([-1.0, -1.0, 2.0]) / (2 * np.sqrt(3)))


def bloch_block(K, at_x):
    block = np.zeros((5, 4), complex)
    for n in BONDS:
        phase = np.exp(0.5j * np.pi * np.sign(n[0])) if at_x else 1.0
        for i, q in enumerate(D_TENSORS):
            nqn = n @ q @ n
            block[i, 0] += phase * np.sqrt(3) * nqn * K['ds']
            block[i, 1:] += phase * (np.sqrt(3) * nqn * n * K['dp_sigma']
                                     + 2 * (q @ n - nqn * n) * K['dp_pi'])
    return block


def full_spectrum(H, S, ed, es, ep, at_x):
    h = np.diag([ed] * 5 + [es] + [ep] * 3).astype(complex)
    s = np.eye(9, dtype=complex)
    for matrix, table in ((h, H), (s, S)):
        b = bloch_block(table, at_x)
        matrix[:5, 5:], matrix[5:, :5] = b, b.conj().T
    return eigh(h, s, eigvals_only=True)


def d_weight(D, W):
    return 0.5 * (1 - abs(D) / np.sqrt(D**2 + 4 * W**2))


def top_shift(D, W):
    return np.sqrt(D**2 / 4 + W**2) - D / 2


def two_level(ed, ea, h, s):
    """Closed formulas, checked against generalized diagonalization."""
    ea_orth = (ea - 2 * s * h + s**2 * ed) / (1 - s**2)
    W = (h - ed * s) / np.sqrt(1 - s**2)
    D = ea_orth - ed
    root = np.sqrt(D**2 / 4 + W**2)
    low, high = (ed + ea_orth) / 2 - root, (ed + ea_orth) / 2 + root
    overlap = np.array([[1, s], [s, 1]])
    e, c = eigh(np.array([[ed, h], [h, ea]]), overlap)
    assert np.allclose(e, [low, high], atol=1e-10)
    assert abs(e.sum() - ed - ea_orth) < 1e-10
    anion_like = 1 if D > 0 else 0
    assert abs((overlap @ c)[0, anion_like]**2 - d_weight(D, W)) < 1e-9
    return dict(h=h, s=s, orth=ea_orth, W=W, D=D, low=low, high=high,
                weight=d_weight(D, W), shift=top_shift(D, W))


def study(anion, bond):
    H, S = two_centre(gallium, anion, bond / ANG)
    ed, es, ep = gallium['level'][2], anion['level'][0], anion['level'][1]
    gamma = [4 / 3 * (K['dp_sigma'] - 2 * K['dp_pi'] / np.sqrt(3)) for K in (H, S)]
    x_point = [4 / np.sqrt(3) * K['ds'] for K in (H, S)]
    pd, sd = two_level(ed, ep, *gamma), two_level(ed, es, *x_point)
    expected = np.sort([pd['low']] * 3 + [pd['high']] * 3 + [ed] * 2 + [es])
    assert np.allclose(full_spectrum(H, S, ed, es, ep, False), expected, atol=1e-9)
    at_x = full_spectrum(H, S, ed, es, ep, True)
    for value in (sd['low'], sd['high']):
        assert np.min(np.abs(at_x - value)) < 1e-9
    return dict(H=H, S=S, pd=pd, sd=sd)


def with_empty_state(case, anion):
    """Gamma problem with d, anion p and empty Ga 4p."""
    ed, ep, ec = gallium['level'][2], anion['level'][1], gallium['level'][1]
    hpp, spp = [4 / 3 * (K['pp_sigma'] + 2 * K['pp_pi'])
                for K in (case['H'], case['S'])]
    h, s = case['pd']['h'], case['pd']['s']
    ham = np.array([[ed, h, 0], [h, ep, hpp], [0, hpp, ec]])
    ovl = np.array([[1, s, 0], [s, 1, spp], [0, spp, 1]])
    basis = np.array([[-s, 0], [1, 0], [0, 1]])
    frozen, vec = eigh(basis.T @ ham @ basis, basis.T @ ovl @ basis)
    relaxed = eigh(ham, ovl, eigvals_only=True)
    gain = ed + frozen[0] - relaxed[0] - relaxed[1]
    coupling = (ham @ basis @ vec)[0, 1]
    estimate = coupling**2 / (frozen[1] - ed)
    assert gain > 0
    # tolerance: next order of perturbation theory
    assert abs(estimate / gain - 1) < 0.25
    return gain, estimate, relaxed[1] - frozen[0], coupling


SHORT, LONG = 1.95, 2.45
gan, gaas = study(nitrogen, SHORT), study(arsenic, LONG)
n_long, as_short = study(nitrogen, LONG), study(arsenic, SHORT)
assert worst_hermiticity < 2e-5
empty_n, empty_as = with_empty_state(gan, nitrogen), with_empty_state(gaas, arsenic)

# Physical claims, each of which could have failed
assert abs(gan['sd']['D']) < abs(gaas['sd']['D'])
assert gan['sd']['weight'] > 2 * gaas['sd']['weight']
assert gan['pd']['shift'] > gaas['pd']['shift']
assert abs(gan['pd']['W']) > abs(n_long['pd']['W'])
assert abs(as_short['pd']['W']) > abs(gaas['pd']['W'])
deeper = 3.0 / EV
deep = [(top_shift(c['pd']['D'] + deeper, c['pd']['W']),
         d_weight(c['sd']['D'] + deeper, c['sd']['W'])) for c in (gan, gaas)]
assert deep[0][0] > deep[1][0] and deep[0][1] > deep[1][1]

print(f"Bond lengths GaN, GaAs: {SHORT:.2f}, {LONG:.2f} angstrom")
print(f"Ga 3d, 4p levels: {gallium['level'][2]*EV:.2f}, {gallium['level'][1]*EV:.2f} eV")
print(f"N 2s, 2p levels: {nitrogen['level'][0]*EV:.2f}, {nitrogen['level'][1]*EV:.2f} eV")
print(f"As 4s, 4p levels: {arsenic['level'][0]*EV:.2f}, {arsenic['level'][1]*EV:.2f} eV")
print(f"Ga+ 3d radial, Gaussian: {ga_ion['level'][2]*EV:.2f}, {d_gauss*EV:.2f} eV")
print(f"Largest two-route difference in H: {worst_hermiticity*EV:.1e} eV")
for name, case, anion in (('GaN', gan, nitrogen), ('GaAs', gaas, arsenic)):
    for key in ('ds', 'dp_sigma', 'dp_pi'):
        print(f"{name} {key}: H = {case['H'][key]*EV:.3f} eV, S = {case['S'][key]:.4f}")
    for key, label, l in (('pd', 'p-d at Gamma', 1), ('sd', 's-d at X', 0)):
        q = case[key]
        bare = anion['level'][l] - gallium['level'][2]
        print(f"{name} {label}: H = {q['h']*EV:.3f} eV, S = {q['s']:.4f}")
        print(f"  bare gap {bare*EV:.2f} eV, frozen anion level {q['orth']*EV:.3f} eV")
        print(f"  W = {q['W']*EV:.3f} eV, D = {q['D']*EV:.3f} eV")
        print(f"  roots {q['low']*EV:.3f}, {q['high']*EV:.3f} eV")
        print(f"  d weight in anion-like state {100*q['weight']:.2f} percent")
    q = case['pd']
    print(f"{name} band-top shift {q['shift']*EV:.3f} eV, W^2/D {q['W']**2/q['D']*EV:.3f} eV")
for name, case in (('N at 2.45 angstrom', n_long), ('As at 1.95 angstrom', as_short)):
    p, q = case['pd'], case['sd']
    print(f"{name}: p-d W {p['W']*EV:.3f}, D {p['D']*EV:.3f}, shift {p['shift']*EV:.3f} eV")
    print(f"  s-d W {q['W']*EV:.3f}, D {q['D']*EV:.3f} eV, weight {100*q['weight']:.2f} percent")
mixed = d_weight(gaas['sd']['D'], gan['sd']['W'])
print(f"GaN s-d W with GaAs s-d D: d weight {100*mixed:.2f} percent")
for name, (shift, weight) in zip(('GaN', 'GaAs'), deep):
    print(f"{name}, 3d lower by {deeper*EV:.1f} eV: shift {shift*EV:.3f} eV, "
          f"s-d weight {100*weight:.2f} percent")
for name, (gain, estimate, shift, coupling) in (('GaN', empty_n), ('GaAs', empty_as)):
    print(f"{name} with Ga 4p: band-top shift {shift*EV:.3f} eV, W_dc {coupling*EV:.3f} eV")
    print(f"  filled-sum lowering {gain*EV:.4f} eV, second order {estimate*EV:.4f} eV")
print("no test failed")
```

Printed output:

```
Bond lengths GaN, GaAs: 1.95, 2.45 angstrom
Ga 3d, 4p levels: -20.03, -2.77 eV
N 2s, 2p levels: -18.40, -7.25 eV
As 4s, 4p levels: -14.25, -5.37 eV
Ga+ 3d radial, Gaussian: -28.37, -28.50 eV
Largest two-route difference in H: 1.4e-06 eV
GaN ds: H = 1.890 eV, S = -0.0518
GaN dp_sigma: H = 2.000 eV, S = -0.0574
GaN dp_pi: H = -1.092 eV, S = 0.0389
GaN p-d at Gamma: H = 4.348 eV, S = -0.1365
  bare gap 12.79 eV, frozen anion level -6.555 eV
  W = 1.629 eV, D = 13.478 eV
  roots -20.227, -6.360 eV
  d weight in anion-like state 1.40 percent
GaN s-d at X: H = 4.365 eV, S = -0.1197
  bare gap 1.63 eV, frozen anion level -17.898 eV
  W = 1.982 eV, D = 2.136 eV
  roots -21.217, -16.714 eV
  d weight in anion-like state 26.28 percent
GaN band-top shift 0.194 eV, W^2/D 0.197 eV
GaAs ds: H = 0.989 eV, S = -0.0313
GaAs dp_sigma: H = 1.244 eV, S = -0.0420
GaAs dp_pi: H = -0.694 eV, S = 0.0279
GaAs p-d at Gamma: H = 2.727 eV, S = -0.0989
  bare gap 14.66 eV, frozen anion level -5.080 eV
  W = 0.750 eV, D = 14.953 eV
  roots -20.071, -5.043 eV
  d weight in anion-like state 0.25 percent
GaAs s-d at X: H = 2.284 eV, S = -0.0723
  bare gap 5.78 eV, frozen anion level -14.098 eV
  W = 0.837 eV, D = 5.935 eV
  roots -20.149, -13.982 eV
  d weight in anion-like state 1.88 percent
GaAs band-top shift 0.037 eV, W^2/D 0.038 eV
N at 2.45 angstrom: p-d W 0.451, D 12.903, shift 0.016 eV
  s-d W 0.584, D 1.697 eV, weight 8.82 percent
As at 1.95 angstrom: p-d W 2.171, D 15.709, shift 0.294 eV
  s-d W 2.400, D 6.513 eV, weight 9.75 percent
GaN s-d W with GaAs s-d D: d weight 8.42 percent
GaN, 3d lower by 3.0 eV: shift 0.160 eV, s-d weight 10.42 percent
GaAs, 3d lower by 3.0 eV: shift 0.031 eV, s-d weight 0.85 percent
GaN with Ga 4p: band-top shift 0.183 eV, W_dc -0.765 eV
  filled-sum lowering 0.0332 eV, second order 0.0323 eV
GaAs with Ga 4p: band-top shift 0.037 eV, W_dc -0.281 eV
  filled-sum lowering 0.0045 eV, second order 0.0045 eV
no test failed
```
